Diffraction contrast of a basal stacking fault in hexagonal crystals

**Problem**

In 4H-SiC bipolar power devices, stacking faults on the basal plane can expand under forward current and degrade conduction. Transmission electron microscopy identifies such a fault by comparing images taken with different reflections. Take a fault at which the crystal below the fault plane is displaced rigidly, relative to the crystal above, by

R = (1/3)[1-100].

A minus sign belongs to the digit after it: 1-100 stands for (1, −1, 0, 0), 11-20 for (1, 1, −2, 0) and 10-10 for (1, 0, −1, 0).

(a) How does the displacement change the Fourier coefficient of the crystal potential that excites a reflection g?

(b) Evaluate the phase for g = 11-20 and g = 10-10. Do other members of these two families behave alike?

(c) Find the diffracted intensity with a fault at depth t1 and a thickness t2 below it, for two beams at the Bragg condition without absorption. Which reflection shows the fault, and under what conditions?

(d) A 4H foil is 225 nm thick and has a fault at a depth of 100 nm. The extinction distances are 150 nm for 10-10 and 70 nm for 11-20. Find the intensities with and without the fault. If the fault is inclined at 4° to the foil surface, what is the fringe spacing?

**Hints**

1. Write the four-index direction [uvtw] as u a1 + v a2 + t a3 + w c, where a3 = −(a1 + a2). Use reciprocal vectors defined without a factor 2π.

2. A crystal displaced by R has the potential V(r − R). Substitute this in the Fourier series.

3. A phase matters only modulo 2π.

4. Below the fault, the two coupling coefficients acquire opposite phases. Redefining the diffracted amplitude removes both.

5. To separate the fault contrast from the perfect-crystal intensity, use 1 − cos α = 2 sin²(α/2).

**Solution**

*(a) The phase*

Let b1, b2 and b3 be the reciprocal vectors dual to a1, a2 and c. Each has scalar product 1 with its partner and 0 with the other two. A reflection (hkil), with i = −(h + k), is

g = h b1 + k b2 + l b3.

Therefore g·a1 = h, g·a2 = k and g·c = l, while

g·a3 = −g·a1 − g·a2 = −(h + k) = i.

The product with a direction [uvtw] follows term by term:

g·[uvtw] = hu + kv + it + lw.

The displacement itself is R = (a1 − a2)/3. Since a1 and a2 have length a and enclose 120°,

|a1 − a2|² = a² + a² − 2a² cos 120° = 3a²,

so |R| = a/√3. For a = 0.31 nm this is 0.179 nm, the lateral distance between neighbouring stacking sites. If A is the site at the origin, B lies at R and C at 2R. Since 3R = a1 − a2 is a lattice vector, the next step returns to A.

The displacement thus changes A to B, B to C and C to A. It cannot be applied at every boundary, because two successive layers must not occupy the same site. In the 4H sequence BCBA|BCBA, displacing the part after the bar gives BCBA|CACB, which is allowed.

Expand the potential of the perfect crystal as

V(r) = Σ_g V_g exp(2πi g·r).

Below the fault it becomes

V(r − R) = Σ_g V_g exp(−2πi g·R) exp(2πi g·r).

Hence

V_g → V_g exp(−iα), with α = 2π g·R.

The sign depends on which half is called displaced and on the sign convention of the Fourier series. The intensity in part (c) is the same for α and −α.

*(b) The two reflections*

For the given R,

g·R = (h − k)/3.

For g = 11-20,

g·R = (1 − 1)/3 = 0, so α = 0.

For g = 10-10,

g·R = (1 − 0)/3 = 1/3, so α = 2π/3 = 120°.

The first reflection sees no displacement because R lies parallel to its reflecting planes. The second sees a shift by one third of its plane spacing.

The remaining members of the families, apart from reversal of g, give:

-2110: g·R = −1
1-210: g·R = +1
01-10: g·R = −1/3
1-100: g·R = +2/3

In the first two cases the phase is a whole turn, which is equivalent to zero. In the last two it is −120° and 240°, and these are equivalent to each other. What matters is the displacement modulo the plane spacing. Every member of the first family has zero phase. Every member of the second has +120° or −120°, and part (c) shows that these two phases give the same intensity. Under the conditions of that part, each family therefore behaves alike. Away from the Bragg condition, or with absorption, +120° and −120° can give different intensities.

*(c) The intensity*

Use the column approximation, in which each narrow column of the foil is treated as if the fault lay at the same depth everywhere around it. Fast electrons moving along z then acquire phase from the potential according to dψ/dz = iσVψ, where σ is the interaction constant. Retain two beams,

ψ = ψ0 + ψg exp(2πi g·r).

The product Vψ feeds ψg through V_g ψ0, and feeds ψ0 through V_−g ψg. The mean potential multiplies both amplitudes by the same phase factor and can be dropped. Choose the lateral origin so that V_g is real and positive above the fault, and define the extinction distance ξ by σV_g = π/ξ. At the Bragg condition there is no further phase mismatch between the beams, so above the fault

dψ0/dz = (iπ/ξ) ψg,
dψg/dz = (iπ/ξ) ψ0.

With ψ0 = 1 and ψg = 0 at the entrance surface, the solution at the fault is

ψ0 = cos x1, ψg = i sin x1, where x1 = πt1/ξ.

Below the fault, V_g carries exp(−iα) and V_−g carries exp(+iα):

dψ0/dz = (iπ/ξ) exp(iα) ψg,
dψg/dz = (iπ/ξ) exp(−iα) ψ0.

Define φ = exp(iα) ψg. Then dψ0/dz = (iπ/ξ)φ and dφ/dz = (iπ/ξ)ψ0, which are the perfect-crystal equations again. Their starting values at the fault are ψ0 = cos x1 and φ = i exp(iα) sin x1. After the remaining thickness, with x2 = πt2/ξ,

φ = i [exp(iα) sin x1 cos x2 + cos x1 sin x2].

Since |φ| = |ψg|, the diffracted intensity follows from this bracket. Put P = sin x1 cos x2 and Q = cos x1 sin x2. Then

I = P² + Q² + 2PQ cos α
= (P + Q)² − 2PQ(1 − cos α)
= (P + Q)² − 4PQ sin²(α/2).

The addition theorem gives P + Q = sin(x1 + x2). The double-angle formula, used twice, gives 4PQ = sin 2x1 sin 2x2. Therefore

I = sin²(x1 + x2) − sin²(α/2) sin 2x1 sin 2x2.

The first term is the intensity of a perfect foil of the same thickness. The second is the fault contrast,

ΔI = −sin²(α/2) sin(2πt1/ξ) sin(2πt2/ξ).

For 11-20, sin²(α/2) = 0 and the fault is invisible. For 10-10, sin² 60° = 3/4 and the fault is visible, except at particular depths: the contrast vanishes when t1 or t2 is a whole multiple of ξ/2.

The invisibility with 11-20 does not depend on the Bragg condition or on the absence of absorption. If every excited beam belongs to the row n(11-20), each phase is 2πn g·R = 0. The equations below the fault are then identical to those above it, including any deviation and absorption terms. The argument fails if a beam outside this row, with h − k not divisible by 3, is also excited.

A small extra separation of the layers across the fault leaves both results unchanged. It adds a displacement along c, whose product with g is zero because l = 0.

The thin-foil limit shows the interference directly. For t = t1 + t2 much smaller than ξ, replace each sine by its argument. With α = 120°,

I ≈ (π/ξ)² [(t1 + t2)² − 3t1t2].

For a fault at mid-depth, t1 = t2 = t/2, the bracket is t² − 3t²/4 = t²/4. The two halves scatter equal amplitudes 120° out of phase, and the intensity falls to one quarter of the perfect-foil value.

*(d) The 4H foil*

For 10-10 the angles are

x1 = 180° × 100/150 = 120°,
x2 = 180° × 125/150 = 150°.

Without the fault,

I = sin² 270° = 1.

The fault contributes

ΔI = −(3/4) sin 240° sin 300° = −(3/4)(−0.866)(−0.866) = −0.5625,

so the intensity falls to 0.4375 of the incident intensity. For 11-20 the total angle is 180° × 225/70 = 578.6°, and the intensity is sin² 578.6° = 0.389 both with and without the fault.

To find the fringe spacing, write the depth-dependent product as

sin 2x1 sin 2x2 = (1/2)[cos(2x1 − 2x2) − cos(2x1 + 2x2)].

At fixed total thickness t, the second cosine is constant. The argument of the first is 4πt1/ξ − 2πt/ξ, which advances by 2π when t1 increases by ξ/2 = 75 nm. For a beam along the foil normal, a fault inclined at 4° changes depth by tan 4° per unit distance across the image. The fringe spacing is therefore

75 nm / tan 4° = 1073 nm, or about 1.07 µm.

The whole foil thickness is three such depth periods, so a fault crossing from surface to surface shows three dark fringes. Between them, at depths of 75 and 150 nm, this model gives no contrast. A small piece of fault lying at one of these depths could be missed even with 10-10.

*Comparison with a real foil*

The lattice lengths a = 0.31 nm and c = 1.0 nm are rounded values for 4H-SiC, and the inclination of 4° is a chosen input. The extinction distances are model inputs of a realistic size for 200 keV electrons, not measurements or accurate calculated values. A real foil departs from the two-beam model in several ways. The following estimates change one feature at a time and keep the thickness and fault depth fixed. Contrasts are fractions of the incident intensity, to be compared with −0.56 for 10-10.

- Absorption is modelled by an imaginary part of the potential whose mean and whose coefficient for g are both 0.05 times V_g in magnitude. The mean part alone reduces the intensity as exp(−2πz/ξ′) with ξ′ = 20ξ, that is, to 1/e in about 480 nm. The contrast changes to −0.39 (−0.37 for the members of the family with phase −120°).
- A deviation from the Bragg condition of s = 0.2/ξ also gives −0.39, whereas the opposite sign of s strengthens the contrast at this depth, to −0.64. For the members of the family with phase −120° the two signs exchange roles. Either deviation corresponds to a tilt of only 0.36 mrad, so slight bending of the foil matters. At other depths the contrast magnitude can then reach 0.86, which shows that the limit of 3/4 belongs to the exact Bragg condition.
- Including the beams −1010 and 20-20 of the same row gives −0.50. This is not a converged value. With further beams of the row, such as 30-30, and the higher couplings estimated from tabulated scattering factors, it settles near −0.37.
- Following the beams through the separate layers, instead of an averaged crystal, gives −0.58 for one choice of entrance layer and fault position. The size and sign of this small change depend on that choice: it ranges over about ±0.03.

The largest of these listed changes is about one third of the ideal contrast, and none removes the fault from the 10-10 image at this depth. They do not include beams outside the 10-10 row. At some orientations such beams are strongly excited and can nearly cancel the contrast at a given depth.

For 11-20, the relevant test is the admission of beams outside its row. With 10-10 and 01-10 included and the crystal tilted by 4° about g, the fault contrast is 0.002 at the chosen depth and at most 0.007 on a 5 nm grid of depths. Invisibility is then no longer perfect, but the residual contrast is small in this four-beam estimate. The digits and the sign are not converged: with many more beams, including higher Laue zones, the largest value is of order 0.01, and a tilt change of a few tenths of a degree can raise it above 0.1. The estimate does not carry over to other orientations. Closer to the c axis the side beams come nearer to their Bragg conditions, and at other tilts, including larger ones, further beams outside the row can do so. The fault can then become visible with 11-20. In practice the tilt must be chosen so that beams outside the row stay weak.

**Variation 1: an equivalent displacement**

*Replace R by R′ = (1/3)[01-10]. Does the fault contrast change, and what does the answer imply for a partial dislocation bounding the fault?*

The difference between the displacements is

R′ − R = (1/3)[-12-10] = (−a1 + 2a2 − a3)/3.

Substituting a3 = −a1 − a2 gives (3a2)/3 = a2, a lattice vector. The displaced crystals are identical, and so are their phase factors for every reflection. For 11-20, direct evaluation gives

g·R′ = (0 + 1 + 2)/3 = 1,

a phase of 2π instead of 0. The fault remains invisible.

The bounding partial can distinguish the two cases. Its Burgers vector b is the total displacement accumulated on a circuit around the line. With b = (1/3)[01-10], the phase 2πg·b winds through a full turn. A phase that winds cannot be uniform around the line, so the strain field enters the beam equations even though the fault does not. The line can therefore appear in an 11-20 image without the fault it bounds. With b = (1/3)[1-100], g·b = 0 and no such winding is required. This alone does not prove that the line is invisible, since local strains may still have a component along g.

**Variation 2: the same fault in 6H**

*Can 10-10 be used to see this displacement in the 6H polytype, with stacking ABCACB?*

The phase is still 120°, but a reflection must also be excited. Treat each layer as the same vertical Si–C pair, shifted sideways to its stacking site. With ω = exp(−2πi/3), sites A, B and C contribute 1, ω and ω² to the 10-10 structure factor. In 6H each site occurs twice:

S = 2(1 + ω + ω²) = 0.

The direct coupling vanishes, so the two-beam 10-10 image has no diffracted intensity in which to show the fault. In a real foil, repeated diffraction through reflections with l different from zero can still send intensity into this beam, which the two-beam model does not describe. In 4H, with stacking ABCB,

S = 1 + 2ω + ω² = (1 + ω + ω²) + ω = ω,

which has magnitude 1, and the reflection is allowed.

For 6H, choose a reflection 10-1l with l different from zero. The layer at position j in the repeat then contributes an additional factor exp(−2πilj/6), and the cancellation can be lifted. The magnitudes of the layer sum are 1.73, 3.00 and 3.46 for l = 1, 2 and 3. Because R has no component along c, g·R remains 1/3 and the fault phase remains 120°. Unlike 10-10, these reflections also respond to any extra layer separation at the fault, because g·c = l is no longer zero.

The numerical output below lists the phases, the layer sums and most of the contrasts used here.

Numbers as computed

```
Model lattice a, c: 0.31, 1.00 nm
Displacement length |R|: 0.1790 nm
Electron energy: 200 keV
Electron wavelength: 0.002508 nm
|g| for 10-10: 3.725 1/nm
|g| for 11-20: 6.452 1/nm
Reflection, g.R, phase by quadrature (deg, modulo 360):
   11-20  +0.0000  +0.0
   -2110  -1.0000  +0.0
   1-210  +1.0000  +0.0
   10-10  +0.3333  +120.0
   01-10  -0.3333  -120.0
   1-100  +0.6667  -120.0
g.b, 11-20 with partial (1/3)[01-10]: 1.0
Layer sum magnitude per cell, 10-10 and 11-20:
  2H: 1.000, 2.000
  4H: 1.000, 4.000
  6H: 0.000, 6.000
6H layer sum, 10-1l, l=0..3: 0.000, 1.732, 3.000, 3.464
Extinction distance 10-10: 150 nm
Extinction distance 11-20: 70 nm
Extinction distance 20-20: 340 nm
Extinction distance 30-30: 150 nm
Foil thickness, fault depth: 225, 100 nm
10-10 intensity, perfect: 1.0000
10-10 intensity, faulted: 0.4375
10-10 contrast: -0.5625
10-10 largest contrast on 5 nm depth grid: 0.7418
11-20 intensity, perfect: 0.3887
11-20 intensity, faulted: 0.3887
First blind depth for 10-10: 75 nm
Fault inclination: 4 deg
Fringe spacing in image: 1073 nm
Neglected effects: contrast at fault depth, largest on grid
  absorption ratio 0.05, 10-10: -0.3899, 0.5672
  deviation s*xi = 0.2, 10-10: -0.3869, 0.8580
  tilt giving that deviation: 0.358 mrad
  four beams of 10-10 row: -0.5010, 0.6869
  discrete layers, 10-10, at fault depth: -0.5758
  11-20 with side beams: +1.9e-03, 6.8e-03
```
